# Energy Error of a Hafnia Polymorph Evaluated off Its Equilibrium Volume: a numerical check

```python
"""
Result under test: a crystal evaluated at volume V0*(1+x) instead of its
equilibrium volume V0 has an energy too high by
    dE = (1/2) B V0 x^2 [1 - (Bp + 1) x / 3 + ...],
about 8 meV per HfO2 formula unit for B = 200 GPa and x = 0.02.
B: bulk modulus; Bp: its pressure derivative; V0: volume per formula unit;
x: relative volume error. Energies in eV, lengths in angstrom inside the code.
Material parameters are rough typical values for hafnia.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, minimize_scalar

GPA = 1e9 * 1e-30 / const.e              # 1 GPa in eV/angstrom^3
KB = const.k / const.e                   # eV/K

B_gpa, Bp, V0, x = 200.0, 4.0, 33.0, 0.02
B = B_gpa * GPA


def quadratic(modulus, volume, strain):
    return 0.5 * modulus * volume * strain**2


def cubic_factor(strain, derivative):
    return 1 - (derivative + 1) * strain / 3


def integrated(strain, volume=V0):
    """Energy and pressure by integrating the definitions of P and B,
    with a bulk modulus that is linear in pressure."""
    def slopes(v, state):
        pressure = state[1]
        return [-pressure, -(B + Bp * pressure) / v]
    sol = solve_ivp(slopes, (volume, volume * (1 + strain)), [0.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


# --- Main estimate against integration of the pressure -------------------
dE = quadratic(B, V0, x)
E_expand, P_expand = integrated(x)
E_compress, P_compress = integrated(-x)
for strain, energy in ((x, E_expand), (-x, E_compress)):
    assert abs(energy / dE - 1) < 0.04
    # the first omitted relative term is of order 2.5 x^2 = 0.001
    assert abs(energy / (dE * cubic_factor(strain, Bp)) - 1) < 0.002
assert round(1000 * dE) == 8
assert E_compress > dE > E_expand

# --- Model ionic curve: attraction V^(-1/3), repulsion V^(-5/3) ----------
mp.mp.dps = 40


def ionic(v):
    return -300 * v ** (-mp.mpf(1) / 3) + 6400 * v ** (-mp.mpf(5) / 3)


V_ion = mp.findroot(lambda v: mp.diff(ionic, v), 33)
curv = mp.diff(ionic, V_ion, 2)
B_ion = V_ion * curv
Bp_ion = mp.diff(lambda v: v * mp.diff(ionic, v, 2), V_ion) / (-curv)
ion_errors = []
for strain in (x, -x):
    direct = float(ionic(V_ion * (1 + mp.mpf(strain))) - ionic(V_ion))
    formula = quadratic(float(B_ion), float(V_ion), strain)
    assert abs(direct / (formula * cubic_factor(strain, float(Bp_ion))) - 1) < 0.002
    ion_errors.append(direct)

# --- Volume accuracy needed for 1 meV ------------------------------------
x_tol = np.sqrt(2 * 0.001 / (B * V0))
assert abs(integrated(x_tol)[0] / 0.001 - 1) < 0.02

# --- Two percent in every lattice parameter instead of in volume ---------
x_linear = (1 + x)**3 - 1
E_linear = integrated(x_linear)[0]
dE_linear = quadratic(B, V0, x_linear)
# larger strain: omitted relative term is about 2.5 x^2 = 0.01
assert abs(E_linear / (dE_linear * cubic_factor(x_linear, Bp)) - 1) < 0.02

# --- Which modulus: relaxed shape, uniform scaling, clamped film ---------
pattern = np.array([[420., 150., 120.], [150., 400., 130.], [120., 130., 330.]])
ones = np.ones(3)
relaxed_pattern = 1 / (ones @ np.linalg.inv(pattern) @ ones)
C = pattern * B_gpa / relaxed_pattern    # GPa, relaxed modulus set to B_gpa


def strain_energy(parts):
    """Energy density in GPa for unit trace, two free normal strains."""
    e = np.array([parts[0], parts[1], 1 - parts[0] - parts[1]])
    return 0.5 * e @ C @ e


best = minimize(lambda p: strain_energy(p) / B_gpa, [0.2, 0.5])
E_shape = best.fun * B_gpa * GPA * V0 * x**2
assert abs(E_shape / dE - 1) < 1e-5
E_uniform = strain_energy([1 / 3, 1 / 3]) * GPA * V0 * x**2
assert abs(E_uniform / quadratic(C.sum() / 9 * GPA, V0, x) - 1) < 1e-10
E_clamped = strain_energy([0, 0]) * GPA * V0 * x**2
assert E_clamped > E_uniform > E_shape

# --- Differences between polymorphs --------------------------------------
V_mono, gap = 34.5, 0.080
same_x = quadratic(B, V_mono, x) - quadratic(B, V0, x)
x_common = V0 / V_mono - 1
E_common = integrated(x_common, V_mono)[0]
same_x_direct = integrated(x, V_mono)[0] - E_expand
assert abs(same_x_direct / same_x - 1) < 0.04
assert E_common > 50 * same_x

# --- Vibrations: nine modes of one mean energy, scaling as V^(-gamma) ----
T, phonon, gamma = 300.0, 0.045, 1.5


def vib_free(strain):
    w = phonon * (1 + strain)**(-gamma)
    return 9 * (w / 2 + KB * T * np.log1p(-np.exp(-w / (KB * T))))


levels = phonon * (np.arange(300) + 0.5)
weights = np.exp(-levels / (KB * T))
E_vib = 9 * (levels @ weights) / weights.sum()
h = 1e-4
slope = (vib_free(h) - vib_free(-h)) / (2 * h)
assert abs(slope / (-gamma * E_vib) - 1) < 1e-5


def free_energy(strain):
    return integrated(strain)[0] + vib_free(strain)


x_T_formula = gamma * E_vib / (B * V0)
opt = minimize_scalar(free_energy, bounds=(0.001, 0.03), method="bounded",
                      options={"xatol": 1e-7})
x_T = opt.x
# anharmonic and vibrational curvature partly cancel: net change about one percent
assert abs(x_T / x_T_formula - 1) < 0.05
cost_static_volume = vib_free(0.0) - opt.fun
cost_hot = free_energy((1 + x_T) * (1 + x) - 1) - opt.fun
assert abs(cost_hot / dE - 1) < 0.10

# --- Equivalent electric field in a capacitor ----------------------------
pol_uc, thickness_nm, delta_eps = 50.0, 10.0, 10.0
pol_si = pol_uc * 1e-2                                   # C/m^2
pol = pol_si / const.e * 1e-20                           # e/angstrom^2
field = dE / (pol * V0) * 100                            # MV/cm
field_si = B_gpa * 1e9 * x**2 / (2 * pol_si)             # V/m
assert abs(field * 1e8 / field_si - 1) < 1e-10
voltage = field_si * thickness_nm * 1e-9
dielectric = 0.5 * const.epsilon_0 * delta_eps * field_si**2 * V0 * 1e-30 / const.e
assert dielectric < 0.02 * dE


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Bulk modulus B", B_gpa, "GPa", 0)
show("Bulk modulus B, converted", B, "eV/A^3", 4)
show("Pressure derivative B'", Bp, "", 1)
show("Polar phase volume V0 per formula unit", V0, "A^3", 1)
show("Relative volume error", 100 * x, "%", 1)
show("Product B*V0", B * V0, "eV")
show("Energy error, quadratic estimate", 1000 * dE, "meV")
show("Same for V0 = 32 A^3", 1000 * quadratic(B, 32, x), "meV")
show("Same for V0 = 35 A^3", 1000 * quadratic(B, 35, x), "meV")
show("Integrated error, 2% expansion", 1000 * E_expand, "meV")
show("Integrated error, 2% compression", 1000 * E_compress, "meV")
show("Relative cubic correction at 2%", 100 * (Bp + 1) * x / 3, "%")
show("Pressure at 2% expansion", P_expand / GPA, "GPa")
show("Pressure at 2% compression", P_compress / GPA, "GPa")
show("Ionic model curve: V0", float(V_ion), "A^3")
show("Ionic model curve: B", float(B_ion) / GPA, "GPa", 1)
show("Ionic model curve: B'", float(Bp_ion), "", 3)
show("Ionic model curve: error at +2%", 1000 * ion_errors[0], "meV")
show("Ionic model curve: error at -2%", 1000 * ion_errors[1], "meV")
show("Volume accuracy for 1 meV", 100 * x_tol, "%")
show("Volume change for +2% lattice parameters", 100 * x_linear, "%")
show("Quadratic error for +2% lattice parameters", 1000 * dE_linear, "meV", 1)
show("Integrated error for +2% lattice parameters", 1000 * E_linear, "meV", 1)
print("Scaled elastic matrix, normal block (GPa):")
for row in C:
    print("  " + "  ".join(f"{c:.1f}" for c in row))
show("Modulus for uniform scaling", C.sum() / 9, "GPa", 1)
show("Error, relaxed shape", 1000 * E_shape, "meV")
show("Error, uniform scaling", 1000 * E_uniform, "meV")
show("Error, clamped film (third axis along normal)", 1000 * E_clamped, "meV")
show("Monoclinic volume per formula unit", V_mono, "A^3", 1)
show("Error of difference, both phases at +2%, same B assumed", 1000 * same_x, "meV")
show("Monoclinic strain at polar-phase volume", 100 * x_common, "%")
show("Monoclinic error at polar-phase volume, same B assumed", 1000 * E_common, "meV", 1)
show("Rough polar-monoclinic gap", 1000 * gap, "meV", 0)
show("Common-volume error / gap", 100 * E_common / gap, "%", 0)
show("Temperature", T, "K", 0)
show("Thermal energy kT", 1000 * KB * T, "meV", 1)
show("Mean phonon energy", 1000 * phonon, "meV", 0)
show("Grueneisen parameter", gamma, "", 1)
show("Vibrational energy per formula unit", 1000 * E_vib, "meV", 0)
show("Volume shift by vibrations, formula", 100 * x_T_formula, "%")
show("Volume shift by vibrations, minimised", 100 * x_T, "%")
show("Free-energy cost of using static volume", 1000 * cost_static_volume, "meV")
show("Free-energy cost of 2% beyond 300 K minimum", 1000 * cost_hot, "meV")
show("Polarization", pol_uc, "uC/cm2", 0)
show("Field equivalent to the 2% error", field, "MV/cm")
show("Film thickness", thickness_nm, "nm", 0)
show("Voltage equivalent across the film", voltage, "V")
show("Assumed permittivity difference of phases", delta_eps, "", 0)
show("Neglected dielectric term at that field", 1000 * dielectric, "meV", 3)
print("verified")
```

Running it gives:

```
Bulk modulus B: 200 GPa
Bulk modulus B, converted: 1.2483 eV/A^3
Pressure derivative B': 4.0
Polar phase volume V0 per formula unit: 33.0 A^3
Relative volume error: 2.0 %
Product B*V0: 41.19 eV
Energy error, quadratic estimate: 8.24 meV
Same for V0 = 32 A^3: 7.99 meV
Same for V0 = 35 A^3: 8.74 meV
Integrated error, 2% expansion: 7.97 meV
Integrated error, 2% compression: 8.52 meV
Relative cubic correction at 2%: 3.33 %
Pressure at 2% expansion: -3.81 GPa
Pressure at 2% compression: 4.21 GPa
Ionic model curve: V0: 33.19 A^3
Ionic model curve: B: 200.3 GPa
Ionic model curve: B': 4.000
Ionic model curve: error at +2%: 8.03 meV
Ionic model curve: error at -2%: 8.58 meV
Volume accuracy for 1 meV: 0.70 %
Volume change for +2% lattice parameters: 6.12 %
Quadratic error for +2% lattice parameters: 77.2 meV
Integrated error for +2% lattice parameters: 70.0 meV
Scaled elastic matrix, normal block (GPa):
  393.9  140.7  112.5
  140.7  375.1  121.9
  112.5  121.9  309.5
Modulus for uniform scaling: 203.2 GPa
Error, relaxed shape: 8.24 meV
Error, uniform scaling: 8.37 meV
Error, clamped film (third axis along normal): 12.75 meV
Monoclinic volume per formula unit: 34.5 A^3
Error of difference, both phases at +2%, same B assumed: 0.37 meV
Monoclinic strain at polar-phase volume: -4.35 %
Monoclinic error at polar-phase volume, same B assumed: 43.9 meV
Rough polar-monoclinic gap: 80 meV
Common-volume error / gap: 55 %
Temperature: 300 K
Thermal energy kT: 25.9 meV
Mean phonon energy: 45 meV
Grueneisen parameter: 1.5
Vibrational energy per formula unit: 289 meV
Volume shift by vibrations, formula: 1.05 %
Volume shift by vibrations, minimised: 1.06 %
Free-energy cost of using static volume: 2.28 meV
Free-energy cost of 2% beyond 300 K minimum: 7.85 meV
Polarization: 50 uC/cm2
Field equivalent to the 2% error: 0.80 MV/cm
Film thickness: 10 nm
Voltage equivalent across the film: 0.80 V
Assumed permittivity difference of phases: 10
Neglected dielectric term at that field: 0.058 meV
verified
```
